# Ballistic conductance of a half-filled square lattice along [10] and [11]: a program that tests the result

```python
"""
Result under test: for the half-filled square lattice with nearest-neighbour
hopping, the ballistic conductance per width is (2e^2/h)/a along [10] and
(2e^2/h)/(sqrt(2) a) along [11], so their ratio is sqrt(2).

Symbols: a lattice spacing, t hopping energy, E energy from the band centre,
m number of forward modes per width, kT thermal energy, gap = half-gap of a
staggered site potential, U energy of one raised row, t2 second-neighbour
hopping, tau scattering time. Calculations use a = t = hbar = 1; the example
is converted to laboratory units at the end.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from mpmath import zeta

ROOT2 = np.sqrt(2.0)
DIRECTIONS = ("10", "11")


def modes(direction, energy):
    """Derived number of forward modes per width, in units 1/a."""
    y = abs(energy) / 4
    if direction == "10":
        return 2 / np.pi * np.arccos(np.sqrt(y))
    return ROOT2 / np.pi * np.arccos(y)


def minus_df(energy, kT):
    """Minus the energy derivative of the Fermi function."""
    w = np.exp(-np.abs(energy) / kT)
    return w / (kT * (1 + w) ** 2)


def thermal_modes(direction, kT, gap=0.0):
    """Thermal average of the modes; u^2 is the energy without the gap."""
    def integrand(u):
        shifted = np.hypot(u * u, gap)
        return (2 * modes(direction, u * u) * minus_df(shifted, kT)
                * u * u / shifted * 2 * u)
    top = min(2.0, np.sqrt(40 * kT + gap))
    return quad(integrand, 0, top, epsabs=1e-11, epsrel=1e-10, limit=300)[0]


def band(kx, ky, t2=0.0):
    cx, cy = np.cos(kx), np.cos(ky)
    return -2 * (cx + cy) + 4 * t2 * cx * cy


def counted_modes(direction, energy, t2=0.0, n=2000):
    """Count upward energy crossings along closed lines in the zone."""
    along = 2 * np.pi * (np.arange(n) + 0.3)[None, :] / n
    across = 2 * np.pi * (np.arange(n) + 0.5)[:, None] / n
    ky = across if direction == "10" else along + across
    above = band(along, ky, t2) > energy
    crossings = np.sum(above & ~np.roll(above, 1, axis=1)) / n
    return crossings if direction == "10" else crossings / ROOT2


def strip_transmission(direction, energy, gap=0.0, U=0.0, size=40):
    """Green-function transmission of a hard-wall strip with ideal leads."""
    if direction == "10":
        sites = np.array([(x, y) for x in (0, 1) for y in range(size)])
        shift = np.array([2, 0])
        row = sites[:, 0] == 0
    else:
        sites = np.array([((d % 2 - d) // 2, (d % 2 + d) // 2)
                          for d in range(1, size + 1)])
        shift = np.array([1, 1])
        row = sites.sum(axis=1) == 0

    def hopping(offset):
        diff = sites[None, :, :] + offset - sites[:, None, :]
        return -(np.abs(diff).sum(axis=2) == 1).astype(complex)

    cell = hopping(np.array([0, 0]))
    cell += np.diag(gap * (-1.0) ** (sites.sum(axis=1) % 2))
    link = hopping(shift)
    back_link = link.conj().T
    z = (energy + 1e-7j) * np.eye(len(sites))
    forward, backward = link.copy(), back_link.copy()
    bulk, right, left = cell.copy(), cell.copy(), cell.copy()
    for _ in range(45):
        g = np.linalg.inv(z - bulk)
        fgb, bgf = forward @ g @ backward, backward @ g @ forward
        right, left, bulk = right + fgb, left + bgf, bulk + fgb + bgf
        forward, backward = forward @ g @ forward, backward @ g @ backward
        if max(np.abs(forward).max(), np.abs(backward).max()) < 1e-14:
            break
    sigma_r = link @ np.linalg.inv(z - right) @ back_link
    sigma_l = back_link @ np.linalg.inv(z - left) @ link
    gamma_r = 1j * (sigma_r - sigma_r.conj().T)
    gamma_l = 1j * (sigma_l - sigma_l.conj().T)
    green = np.linalg.inv(z - cell - np.diag(U * row) - sigma_r - sigma_l)
    return np.trace(gamma_l @ green @ gamma_r @ green.conj().T).real


def row_fraction(direction, U):
    """Derived transmitted fraction through one raised row at E = 0."""
    u = U / 2 if direction == "10" else U / 4
    return 1 - u / np.sqrt(1 + u * u)


# Example inputs
a_nm, t_eV, temperature = 0.4, 0.4, 300.0
gap_eV, U_eV, t2_ratio = 0.05, 0.2, 0.1
tau_fs, length_nm = 10.0, 10.0
kT = const.k * temperature / const.e / t_eV
gap, U = gap_eV / t_eV, U_eV / t_eV

# Half filling and the energy dependence of the mode number
n = 1500
k = 2 * np.pi * (np.arange(n) + 0.5) / n
KX, KY = np.meshgrid(k, k, indexing="ij")
energies = band(KX, KY)
filling = np.mean(1 / (1 + np.exp(energies / kT)))
assert abs(filling - 0.5) < 1e-10
for direction in DIRECTIONS:
    for energy in (0.0, -0.7, 1.9, -3.5):
        assert abs(counted_modes(direction, energy)
                   - modes(direction, energy)) < 4e-3
edge_ratio = modes("10", -3.9999) / modes("11", -3.9999)
assert abs(edge_ratio - 1) < 1e-3

# Transmission of real-space strips, with and without a gap or raised row
strip_width = {"10": 40.0, "11": 40.0 / ROOT2}
strip_T, strip_fraction = {}, {}
for direction in DIRECTIONS:
    strip_T[direction] = strip_transmission(direction, 0.001)
    per_width = strip_T[direction] / strip_width[direction]
    assert abs(per_width - modes(direction, 0.0)) < 1e-3
    plain = strip_transmission(direction, 0.4)
    gapped = strip_transmission(direction, 0.5, gap=0.3)
    assert abs(plain - gapped) < 0.01
    # A finite strip has a whole number of modes, so allow one mode.
    assert abs(plain - strip_width[direction] * modes(direction, 0.4)) < 1
    assert abs(strip_transmission(direction, 0.1, gap=0.3)) < 0.01
    strip_fraction[direction] = (strip_transmission(direction, 0.001, U=U)
                                 / strip_T[direction])
    # The finite number of transverse waves gives an error of order 1/40.
    assert abs(strip_fraction[direction] - row_fraction(direction, U)) < 0.03
strip_ratio = (strip_T["10"] / strip_width["10"]
               / (strip_T["11"] / strip_width["11"]))
assert abs(strip_ratio - ROOT2) < 2e-3

# Angle dependence from velocities on the four sides of the Fermi line
q = np.pi * (np.arange(4000) + 0.5) / 4000
for degrees in (0, 20, 45, 70):
    phi = np.radians(degrees)
    total = 0.0
    for sx in (-1, 1):
        for sy in (-1, 1):
            vx, vy = 2 * np.sin(sx * q), 2 * np.sin(sy * (np.pi - q))
            vn = vx * np.cos(phi) + vy * np.sin(phi)
            total += np.mean(np.maximum(vn, 0) / np.hypot(vx, vy))
    projected = total * np.pi * ROOT2 / (2 * np.pi)
    assert abs(projected - max(abs(np.cos(phi)), abs(np.sin(phi)))) < 1e-6

# Thermal ballistic current and diffusive conductivity from zone integrals
velocity = {"10": 2 * np.sin(KX),
            "11": ROOT2 * (np.sin(KX) + np.sin(KY))}
measure = (2 * np.pi / n) ** 2 / (2 * np.pi)
diffusive = {}
for direction in DIRECTIONS:
    v = velocity[direction]
    direct = np.sum(np.maximum(v, 0) * minus_df(energies, kT)) * measure
    assert abs(direct - thermal_modes(direction, kT)) < 5e-4
    diffusive[direction] = np.sum(v * v * minus_df(energies, 0.02)) * measure
    # The small thermal energy leaves a correction below one part in 100.
    assert abs(diffusive[direction] - 8 / np.pi) < 0.015
assert abs(diffusive["10"] - diffusive["11"]) < 1e-8

# Leading low-temperature corrections
c_thermal = float(np.sqrt(np.pi) * (1 - ROOT2) * zeta(0.5))
cold = 1e-3
loss10 = 1 - thermal_modes("10", cold)
loss11 = 1 - ROOT2 * thermal_modes("11", cold)
assert abs(loss10 / (c_thermal / np.pi * np.sqrt(cold)) - 1) < 2e-3
assert abs(loss11 / (np.log(2) / np.pi * cold) - 1) < 2e-3

# Second-neighbour hopping at the same filling
mu = np.median(band(KX, KY, t2_ratio))
m_t2 = {d: counted_modes(d, mu, t2_ratio) for d in DIRECTIONS}
pocket10 = 1 - np.arccos((2 - mu) / (2 + 4 * t2_ratio)) / np.pi
cos_d = (-1 + np.sqrt(1 + t2_ratio * mu)) / (2 * t2_ratio)
pocket11 = ROOT2 * np.arccos(cos_d) / np.pi
assert abs(m_t2["10"] - pocket10) < 4e-3
assert abs(m_t2["11"] - pocket11) < 4e-3

# Laboratory units
G0 = 2 * const.e ** 2 / const.h
to_mS_um = G0 * 1e3 / (a_nm * 1e-3)
G = {d: modes(d, 0.0) * to_mS_um for d in DIRECTIONS}
RW = {d: 1e3 / G[d] for d in DIRECTIONS}
hot = {d: thermal_modes(d, kT) for d in DIRECTIONS}
gapped_hot = {d: thermal_modes(d, kT, gap) for d in DIRECTIONS}
hbar_eV_fs = const.hbar / const.e * 1e15
sigma_mS = G0 * 1e3 * 8 * t_eV * tau_fs / (np.pi * hbar_eV_fs)
equal_length = {d: sigma_mS / G[d] * 1e3 for d in DIRECTIONS}
total_RW = {d: RW[d] + length_nm / sigma_mS for d in DIRECTIONS}

print(f"lattice spacing a = {a_nm:.2f} nm")
print(f"hopping t = {t_eV:.2f} eV")
print(f"conductance quantum 2e^2/h = {G0 * 1e6:.3f} uS")
print(f"electrons per site and spin at E_F = 0: {filling:.6f}")
for d in DIRECTIONS:
    print(f"[{d}] modes per width = {modes(d, 0.0) / a_nm:.4f} 1/nm")
    print(f"[{d}] conductance per width = {G[d]:.2f} mS/um")
    print(f"[{d}] resistance times width = {RW[d]:.3f} ohm um")
    print(f"[{d}] test strip: width {strip_width[d]:.3f} a, "
          f"transmission {strip_T[d]:.4f}")
print(f"ballistic ratio [10]/[11] = {G['10'] / G['11']:.6f}")
print(f"ratio from test strips = {strip_ratio:.5f}")
print(f"ratio close to band edge (E = -3.9999 t) = {edge_ratio:.5f}")
print(f"temperature = {temperature:.0f} K, kT/t = {kT:.5f}")
print(f"thermal coefficient c = {c_thermal:.5f}")
for d in DIRECTIONS:
    print(f"[{d}] electrical conductance at this temperature = {hot[d] * to_mS_um:.2f} mS/um")
    print(f"[{d}] thermal loss = {100 * (1 - hot[d] / modes(d, 0)):.2f} %")
print(f"thermal ratio = {hot['10'] / hot['11']:.4f}")
print(f"second-neighbour hopping t2/t = {t2_ratio:.2f}")
print(f"half-filling Fermi energy with t2 = {mu * t_eV:.4f} eV")
for d in DIRECTIONS:
    print(f"[{d}] modes per width with t2 = {m_t2[d] / a_nm:.3f} 1/nm")
print(f"zero-temperature ratio with t2 = {m_t2['10'] / m_t2['11']:.3f}")
print(f"half-gap = {gap_eV:.3f} eV")
for d in DIRECTIONS:
    print(f"[{d}] 300 K conductance with gap (also in leads) / without gap = "
          f"{gapped_hot[d] / hot[d]:.4f}")
print(f"raised row U = {U_eV:.2f} eV")
for d in DIRECTIONS:
    print(f"[{d}] transmitted fraction: formula {row_fraction(d, U):.4f}, "
          f"strip {strip_fraction[d]:.4f}")
row_ratio = ROOT2 * row_fraction("10", U) / row_fraction("11", U)
print(f"ratio with raised row = {row_ratio:.4f}")
print(f"scattering time = {tau_fs:.1f} fs, length = {length_nm:.1f} nm")
print(f"diffusive sheet conductivity = {sigma_mS:.3f} mS")
for d in DIRECTIONS:
    print(f"[{d}] length of equal resistances = {equal_length[d]:.2f} nm")
    print(f"[{d}] estimated total resistance x width = "
          f"{total_RW[d]:.2f} ohm um")
print(f"estimated conductance ratio at this length = "
      f"{total_RW['11'] / total_RW['10']:.4f}")
print("every check passed")
```

Printed output:

```
lattice spacing a = 0.40 nm
hopping t = 0.40 eV
conductance quantum 2e^2/h = 77.481 uS
electrons per site and spin at E_F = 0: 0.500000
[10] modes per width = 2.5000 1/nm
[10] conductance per width = 193.70 mS/um
[10] resistance times width = 5.163 ohm um
[10] test strip: width 40.000 a, transmission 40.0000
[11] modes per width = 1.7678 1/nm
[11] conductance per width = 136.97 mS/um
[11] resistance times width = 7.301 ohm um
[11] test strip: width 28.284 a, transmission 20.0000
ballistic ratio [10]/[11] = 1.414214
ratio from test strips = 1.41421
ratio close to band edge (E = -3.9999 t) = 1.00000
temperature = 300 K, kT/t = 0.06463
thermal coefficient c = 1.07215
[10] electrical conductance at this temperature = 176.81 mS/um
[10] thermal loss = 8.72 %
[11] electrical conductance at this temperature = 135.01 mS/um
[11] thermal loss = 1.43 %
thermal ratio = 1.3096
second-neighbour hopping t2/t = 0.10
half-filling Fermi energy with t2 = -0.1045 eV
[10] modes per width with t2 = 2.228 1/nm
[11] modes per width with t2 = 1.842 1/nm
zero-temperature ratio with t2 = 1.209
half-gap = 0.050 eV
[10] 300 K conductance with gap (also in leads) / without gap = 0.2453
[11] 300 K conductance with gap (also in leads) / without gap = 0.2506
raised row U = 0.20 eV
[10] transmitted fraction: formula 0.7575, strip 0.7764
[11] transmitted fraction: formula 0.8760, strip 0.8733
ratio with raised row = 1.2229
scattering time = 10.0 fs, length = 10.0 nm
diffusive sheet conductivity = 1.199 mS
[10] length of equal resistances = 6.19 nm
[10] estimated total resistance x width = 13.50 ohm um
[11] length of equal resistances = 8.75 nm
[11] estimated total resistance x width = 15.64 ohm um
estimated conductance ratio at this length = 1.1584
every check passed
```
